**MS0 exchange: the α-interpolation and the constant c from hydrogen**

The program tests the MS0 enhancement factor F = F¹(p) + f(α)[F⁰(p) − F¹(p)] with f = (1 − α²)³/(1 + α³ + α⁶), μ = 10/81 and κ = 0.29. Here p is the squared reduced density gradient, α = (τ − τ_W)/τ_unif compares the orbital kinetic energy density with its one-orbital and uniform-gas values, and c is the constant that raises F⁰ above F¹. It asserts the symmetry and slope of f, the gradient expansion of F, the linear response of α in a weakly perturbed electron gas, and the bounds on F. The closed trilogarithm condition for c is compared with direct quadrature of the hydrogen exchange energy, and both give c = 0.287906. The constant read from libxc is 0.287710; with that value in both codes, the energies of hydrogen and fluorine agree within the asserted tolerances. For the F atom, MS0 exchange is 2.007 eV (0.73 %) too negative relative to the exchange energy of a UHF/cc-pVQZ determinant. The program also asserts that this error is smaller in magnitude than those of LSDA and of either GGA used alone.

## Numerical verification

```python
"""
Result under test: the MS0 exchange enhancement factor
    F(p, alpha) = F1(p) + f(alpha) * (F0(p) - F1(p)),
    F1 = 1 + kappa - kappa/(1 + mu p/kappa),
    F0 = 1 + kappa - kappa/(1 + (mu p + c)/kappa),
    f  = (1 - alpha^2)^3 / (1 + alpha^3 + alpha^6),
with mu = 10/81, kappa = 0.29 and c fixed by the exact exchange energy
of the hydrogen atom.
p: squared reduced density gradient; tau: positive kinetic energy density;
alpha = (tau - tau_W)/tau_unif, tau_W = |grad n|^2/(8n), tau_unif: uniform gas.
Algebra in atomic units; printed energies in eV, lengths in angstrom.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
ANG = constants.physical_constants["Bohr radius"][0] * 1e10
MU, KAPPA = 10 / 81, 0.29
PI = np.pi


def f_ms0(alpha):
    return (1 - alpha**2)**3 / (1 + alpha**3 + alpha**6)


def gga_factor(p, shift, kappa=KAPPA):
    return 1 + kappa - kappa / (1 + (MU * p + shift) / kappa)


def ingredients(n, grad, tau):
    """p and alpha of an unpolarized density, from their definitions."""
    p = grad**2 / (4 * (3 * PI**2)**(2 / 3) * n**(8 / 3))
    tau_unif = 0.3 * (3 * PI**2)**(2 / 3) * n**(5 / 3)
    alpha = np.maximum((tau - grad**2 / (8 * n)) / tau_unif, 0.0)
    return p, alpha


def lda_density(n):
    return -0.75 * (3 / PI)**(1 / 3) * n**(4 / 3)


def total_factor(p, alpha, c, kappa=KAPPA):
    low, high = gga_factor(p, 0.0, kappa), gga_factor(p, c, kappa)
    return low + f_ms0(alpha) * (high - low)


# --- shape of the interpolation function
a = sp.symbols("a", positive=True)
f_sym = (1 - a**2)**3 / (1 + a**3 + a**6)
assert sp.simplify(f_sym.subs(a, 1 / a) + f_sym) == 0
slope = -3*a*(1 - a**2)**2*(2 + a + a**3 + 2*a**4)/(1 + a**3 + a**6)**2
assert sp.simplify(sp.diff(f_sym, a) - slope) == 0
assert f_sym.subs(a, 0) == 1 and sp.limit(f_sym, a, sp.oo) == -1

# --- slowly varying limit: x counts pairs of gradients
x, P, B, k, m, cs = sp.symbols("x P B k m c", positive=True)
low_s = 1 + k - k / (1 + m * P * x / k)
high_s = 1 + k - k / (1 + (m * P * x + cs) / k)
F_s = low_s + f_sym.subs(a, 1 + B * x) * (high_s - low_s)
expected = [1, m*P, -m**2*P**2/k,
            m**3*P**3/k**2 - sp.Rational(8, 3)*B**3*k*cs/(k + cs)]
for order, target in enumerate(expected):
    coefficient = sp.diff(F_s, x, order).subs(x, 0) / sp.factorial(order)
    assert sp.simplify(coefficient - target) == 0

# --- alpha - 1 for an electron gas (k_F = 1) in a weak potential cos(Q x):
# first-order perturbation theory, principal-value sums over the Fermi sphere
Q = 0.1
dens = quad(lambda t: PI*(1 - t*t), -1, 1, weight="cauchy", wvar=-Q/2)[0]
kin = quad(lambda t: PI*(1 - t*t)*(t*t + t*Q) + PI*(1 - t*t)**2/2,
           -1, 1, weight="cauchy", wvar=-Q/2)[0]
response = (kin / (2*PI/5)) / (2*dens / (4*PI/3)) - 5/3
response_scaled = response / Q**2
assert abs(response_scaled + 5/9) < 0.01     # remainder is of order Q^2


# --- hydrogen-like one-electron density
def hydrogen_local(r, Z=1.0):
    orbital = np.sqrt(Z**3 / PI) * np.exp(-Z * r)
    d_orbital = -Z * orbital
    n = orbital**2
    grad = 2 * orbital * d_orbital
    tau = 0.5 * d_orbital**2
    return n, grad, tau


def hydrogen_exchange(c, kappa=KAPPA, Z=1.0, lda=False):
    def integrand(r):
        n, grad, tau = hydrogen_local(r, Z)
        p, alpha = ingredients(2*n, 2*grad, 2*tau)
        factor = 1.0 if lda else total_factor(p, alpha, c, kappa)
        return 0.5 * 4*PI*r*r * lda_density(2*n) * factor
    return quad(integrand, 0, 25/Z, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


def enclosed_charge(r):
    return quad(lambda t: 4*PI*t*t*hydrogen_local(t)[0], 0, r)[0]


# self-repulsion from the energy stored in the electric field
field = quad(lambda r: 0.5*(enclosed_charge(r)/r)**2, 0, 20)[0]
field += 0.5 / 20                           # field energy beyond r = 20
E_exact = -5 / 16
assert abs(field + E_exact) < 1e-7
E_lsda = hydrogen_exchange(0, lda=True)
assert abs(E_lsda + 81/256*(6/PI**2)**(1/3)) < 1e-9
A = E_exact / E_lsda
p_test, alpha_test = ingredients(*[2*v for v in hydrogen_local(1.3)])
assert alpha_test < 1e-12
assert abs(p_test - np.exp(4*1.3/3)/(6*PI)**(2/3)) < 1e-10


def mean_factor_closed(c, kappa=KAPPA):
    K = kappa + c
    z = K * (6*PI)**(2/3) / MU
    li3 = float(mp.re(mp.polylog(3, -z)))
    return 1 + kappa - kappa**2/K*(1 - 8/z - 8*li3/z**2), z, li3


def solve_c(kappa):
    return brentq(lambda c: mean_factor_closed(c, kappa)[0] - A,
                  0, 50, xtol=1e-12)


c_quad = brentq(lambda c: hydrogen_exchange(c) - E_exact, 0, 2, xtol=1e-10)
c_fit = solve_c(KAPPA)
assert abs(c_quad - c_fit) < 1e-6
mean_F, z_fit, li3_fit = mean_factor_closed(c_fit)
assert abs(hydrogen_exchange(c_fit, Z=3.0) + 15/16) < 1e-7
# no root just below the threshold kappa, a root just above it
assert hydrogen_exchange(1e6, kappa=A - 1 - 0.002) > E_exact
assert hydrogen_exchange(1e6, kappa=A - 1 + 0.002) < E_exact
c_infinity = A - 1 - 8*MU/(6*PI)**(2/3)
c_large = brentq(lambda c: hydrogen_exchange(c, kappa=1e4) - E_exact, 0, 1)
assert c_infinity > 0 and abs(c_large - c_infinity) < 1e-3

# --- bounds of the enhancement factor
floor = 1 - KAPPA*c_fit/(KAPPA + c_fit)
p_grid, a_grid = np.meshgrid(np.r_[0, np.logspace(-4, 5, 200)],
                             np.r_[0, np.logspace(-3, 4, 200)])
F_grid = total_factor(p_grid, a_grid, c_fit)
assert F_grid.min() > floor - 1e-10 and F_grid.max() < 1 + KAPPA + 1e-10
assert abs(F_grid.min() - floor) < 1e-3


# --- independent implementation: libxc, spin-polarized input
def libxc_per_electron(rho):
    return dft.libxc.eval_xc("MGGA_X_MS0", rho, spin=1, deriv=0)[0]


def libxc_energy(rho, weights):
    total = rho[0, 0] + rho[1, 0]
    return float(np.sum(weights * total * libxc_per_electron(rho)))


# c stored in libxc, read from its factor at p = 0 and alpha close to 0
probe = np.zeros((2, 6, 1))
probe[:, 0], probe[:, 5] = 0.5, 1e-12
F_probe = float(libxc_per_electron(probe)[0] / lda_density(1.0))
c_libxc = KAPPA**2 / (1 + KAPPA - F_probe) - KAPPA

nodes, gauss = np.polynomial.legendre.leggauss(300)
r = 7.5 * (nodes + 1)
n_h, g_h, t_h = hydrogen_local(r)
rho_h = np.zeros((2, 6, r.size))
rho_h[0, 0], rho_h[0, 1], rho_h[0, 5] = n_h, g_h, t_h
E_h_libxc = libxc_energy(rho_h, 7.5*gauss*4*PI*r*r)
assert abs(E_h_libxc - E_exact) < 1e-5      # stored c is not the precise root
assert abs(E_h_libxc - hydrogen_exchange(c_libxc)) < 1e-7

# --- fluorine atom: unrestricted Hartree-Fock determinant
mol = gto.M(atom="F 0 0 0", basis="cc-pvqz", spin=1, verbose=0)
mf = scf.UHF(mol)
mf.max_cycle = 100
mf.kernel()
assert mf.converged
dm = np.asarray(mf.make_rdm1())
vk = mf.get_jk(mol, dm)[1]
EF_exact = -0.5 * sum(np.sum(vk[s] * dm[s].T) for s in range(2))
grid = dft.gen_grid.Grids(mol)
grid.level = 4
grid.build()
ao = dft.numint.eval_ao(mol, grid.coords, deriv=1)
w = grid.weights
rho_f = np.zeros((2, 6, w.size))
energy = dict(lsda=0.0, alpha1=0.0, alpha0=0.0, ms0=0.0)
EF_stored_c = 0.0
share = np.zeros(3)
for s in range(2):
    contracted = ao[0] @ dm[s]
    rho_f[s, 0] = np.sum(contracted * ao[0], axis=1)
    for i in (1, 2, 3):
        rho_f[s, i] = 2*np.sum(contracted * ao[i], axis=1)
        rho_f[s, 5] += 0.5*np.sum((ao[i] @ dm[s]) * ao[i], axis=1)
    keep = rho_f[s, 0] > 1e-10
    channel = 2 * rho_f[s][:, keep]          # spin scaling: doubled channel
    n = channel[0]
    grad = np.sqrt(np.sum(channel[1:4]**2, axis=0))
    p, alpha = ingredients(n, grad, channel[5])
    local = 0.5 * w[keep] * lda_density(n)
    energy["lsda"] += local.sum()
    energy["alpha1"] += np.sum(local * gga_factor(p, 0.0))
    energy["alpha0"] += np.sum(local * gga_factor(p, c_fit))
    energy["ms0"] += np.sum(local * total_factor(p, alpha, c_fit))
    EF_stored_c += np.sum(local * total_factor(p, alpha, c_libxc))
    share += [local[alpha < 0.5].sum(),
              local[(alpha >= 0.5) & (alpha < 1)].sum(),
              local[alpha >= 1].sum()]
share *= 100 / energy["lsda"]
electrons = np.sum(w * (rho_f[0, 0] + rho_f[1, 0]))
assert abs(electrons - 9) < 1e-4
EF_libxc = libxc_energy(rho_f, w)
assert abs(EF_libxc - EF_stored_c) < 1e-5    # same c on both sides
error = {name: value - EF_exact for name, value in energy.items()}
assert energy["alpha0"] < energy["ms0"] < energy["alpha1"]
assert all(abs(error["ms0"]) < abs(error[name])
           for name in ("lsda", "alpha1", "alpha0"))

# --- printed numbers
print(f"kappa = {KAPPA:.2f}, mu = {MU:.6f} (dimensionless)")
for value in (0.0, 0.5, 1.0, 2.0, 5.0):
    print(f"f(alpha = {value:.1f}) = {f_ms0(value):.5f}")
print(f"gas response (alpha-1)/(Q^2 dn/n), Q = {Q} k_F: {response_scaled:.5f}")
print(f"small-Q prediction of that response: {-5/9:.5f}")
print(f"H exact exchange: {E_exact*EV:.4f} eV = {E_exact:.4f} hartree")
print(f"H LSDA exchange: {E_lsda*EV:.4f} eV")
print(f"H exchange with c = 0: {hydrogen_exchange(0)*EV:.4f} eV")
print(f"H required mean enhancement A: {A:.6f}")
print(f"smallest admissible kappa, A - 1: {A-1:.6f}")
print(f"fitted c, closed form: {c_fit:.6f}")
print(f"fitted c, direct quadrature: {c_quad:.6f}")
print(f"c stored in libxc, read from its output: {c_libxc:.6f}")
print(f"K = kappa + c: {KAPPA+c_fit:.6f}")
print(f"z at the root: {z_fit:.4f}")
print(f"Li3(-z) at the root: {li3_fit:.5f}")
print(f"mean F0 at the root: {mean_F:.6f}")
print(f"H libxc MS0 minus exact exchange: {(E_h_libxc-E_exact)*EV:.6f} eV")
for kap in (0.20, 0.40, 0.804):
    print(f"c for kappa = {kap:.3f}: {solve_c(kap):.5f}")
print(f"c for kappa to infinity: {c_infinity:.5f}")
print(f"lower bound of F: {floor:.5f}; upper bound: {1+KAPPA:.2f}")
for radius in (0.0, 0.5, 1.0, 2.0):
    pr = ingredients(*[2*v for v in hydrogen_local(radius/ANG)])[0]
    print(f"H r = {radius:.1f} angstrom: s = {np.sqrt(pr):.4f}, "
          f"F0 = {gga_factor(pr, c_fit):.4f}, F1 = {gga_factor(pr, 0):.4f}")
print(f"F atom electrons on grid: {electrons:.5f}")
print(f"F atom UHF/cc-pVQZ exchange: {EF_exact*EV:.3f} eV "
      f"= {EF_exact:.5f} hartree")
labels = dict(lsda="LSDA", alpha1="F1 everywhere",
              alpha0="F0 everywhere", ms0="MS0")
for name, label in labels.items():
    print(f"F atom {label}: {energy[name]*EV:.3f} eV, "
          f"error {error[name]*EV:+.3f} eV "
          f"({100*error[name]/abs(EF_exact):+.3f} %)")
print(f"F atom MS0 from libxc: {EF_libxc*EV:.4f} eV")
print(f"F atom MS0, this program, libxc's c: {EF_stored_c*EV:.4f} eV")
print(f"F atom shift, fitted c minus libxc's c: "
      f"{(energy['ms0']-EF_stored_c)*EV:.5f} eV")
print(f"F atom LSDA exchange at alpha < 0.5: {share[0]:.2f} %")
print(f"F atom LSDA exchange at 0.5 <= alpha < 1: {share[1]:.2f} %")
print(f"F atom LSDA exchange at alpha >= 1: {share[2]:.2f} %")
print("done: every assertion held")
```

Output:

```
kappa = 0.29, mu = 0.123457 (dimensionless)
f(alpha = 0.0) = 1.00000
f(alpha = 0.5) = 0.36986
f(alpha = 1.0) = 0.00000
f(alpha = 2.0) = -0.36986
f(alpha = 5.0) = -0.87766
gas response (alpha-1)/(Q^2 dn/n), Q = 0.1 k_F: -0.55546
small-Q prediction of that response: -0.55556
H exact exchange: -8.5036 eV = -0.3125 hartree
H LSDA exchange: -7.2937 eV
H exchange with c = 0: -7.7979 eV
H required mean enhancement A: 1.165882
smallest admissible kappa, A - 1: 0.165882
fitted c, closed form: 0.287906
fitted c, direct quadrature: 0.287906
c stored in libxc, read from its output: 0.287710
K = kappa + c: 0.577906
z at the root: 33.1545
Li3(-z) at the root: -12.94232
mean F0 at the root: 1.165882
H libxc MS0 minus exact exchange: 0.000268 eV
c for kappa = 0.200: 0.86505
c for kappa = 0.400: 0.18362
c for kappa = 0.804: 0.10362
c for kappa to infinity: 0.02644
lower bound of F: 0.85553; upper bound: 1.29
H r = 0.0 angstrom: s = 0.3758, F0 = 1.1487, F1 = 1.0164
H r = 0.5 angstrom: s = 0.7054, F0 = 1.1585, F1 = 1.0507
H r = 1.0 angstrom: s = 1.3244, F0 = 1.1841, F1 = 1.1240
H r = 2.0 angstrom: s = 4.6683, F0 = 1.2643, F1 = 1.2618
F atom electrons on grid: 9.00000
F atom UHF/cc-pVQZ exchange: -273.360 eV = -10.04581 hartree
F atom LSDA: -247.340 eV, error +26.021 eV (+9.519 %)
F atom F1 everywhere: -260.052 eV, error +13.308 eV (+4.868 %)
F atom F0 everywhere: -286.747 eV, error -13.387 eV (-4.897 %)
F atom MS0: -275.367 eV, error -2.007 eV (-0.734 %)
F atom MS0 from libxc: -275.3614 eV
F atom MS0, this program, libxc's c: -275.3614 eV
F atom shift, fitted c minus libxc's c: -0.00566 eV
F atom LSDA exchange at alpha < 0.5: 69.95 %
F atom LSDA exchange at 0.5 <= alpha < 1: 15.19 %
F atom LSDA exchange at alpha >= 1: 14.86 %
done: every assertion held
```
